# Quadratic Stark shift of the ground level in a hard-walled well: test program

```python
# Result under test: a weak uniform field F lowers the ground level of a
# hard-walled well of width L by C*m*e^2*F^2*L^4/hbar^2, where
# C = (15 - pi^2)/(24 pi^4), m = mass, e = elementary charge.
# The potential energy is e*F*x with x = 0 at the centre of the well.
# Scaled form: xi = x/L, energy unit hbar^2/(m L^2), f = m e F L^3/hbar^2.
# Physical form: energies in eV, lengths in nm, masses in electron masses,
# slope = e*F in eV/nm.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = (15 - np.pi**2) / (24 * np.pi**4)
HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18  # hbar^2/m_e, eV nm^2

# --- First-order state: equation, walls, and second-order energy ---
xi = sp.symbols('xi', real=True)
half = sp.Rational(1, 2)
psi0 = sp.sqrt(2) * sp.cos(sp.pi * xi)
psi1 = sp.sqrt(2) * ((xi**2 - sp.Rational(1, 4)) * sp.sin(sp.pi * xi)
                     / (2 * sp.pi) + xi * sp.cos(sp.pi * xi)
                     / (2 * sp.pi**2))
residual = sp.diff(psi1, xi, 2) + sp.pi**2 * psi1 - 2 * xi * psi0
assert sp.simplify(sp.expand(residual)) == 0
assert sp.simplify(psi1.subs(xi, half)) == 0
assert sp.simplify(psi1.subs(xi, -half)) == 0
second = sp.integrate(sp.expand(psi0 * xi * psi1), (xi, -half, half))
assert abs(float(sp.N(second, 30)) + C) < 1e-14

# --- Sum over states with matrix elements from quadrature ---
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = nodes / 2, weights / 2


def state(n):
    return np.sqrt(2) * np.sin(n * np.pi * (nodes + 0.5))


terms = {}
for n in range(2, 41):
    element = np.sum(weights * state(n) * nodes * state(1))
    closed = 8 * n / (np.pi**2 * (n * n - 1)**2) if n % 2 == 0 else 0.0
    assert abs(abs(element) - closed) < 1e-12
    terms[n] = element**2 / (np.pi**2 * (n * n - 1) / 2)
state_sum = sum(terms.values())
assert abs(state_sum / C - 1) < 1e-9
share2 = terms[2] / state_sum

# --- Full hard-wall solution from Airy functions ---
mp.mp.dps = 30


def airy_level(f):
    f = mp.mpf(f)
    scale = (2 * f)**(mp.mpf(1) / 3)

    def wall_condition(energy):
        left = scale * (-mp.mpf(1) / 2 - energy / f)
        right = scale * (mp.mpf(1) / 2 - energy / f)
        return (mp.airyai(left) * mp.airybi(right)
                - mp.airyai(right) * mp.airybi(left))

    guess = mp.pi**2 / 2 - C * f**2
    return mp.findroot(wall_condition, (guess, guess + mp.mpf('0.01')))


def airy_shift(f):
    return float(airy_level(f) - mp.pi**2 / 2)


assert abs(-airy_shift(0.2) / 0.2**2 / C - 1) < 1e-4
rest1 = airy_shift(1.0) + C
rest2 = airy_shift(2.0) + 4 * C
assert abs(rest2 / rest1 / 16 - 1) < 0.02  # next term is of order f^4
quartic = rest1
assert quartic > 0


# --- Finite-difference ground state in physical units ---
def ground(width, mass, slope, wall=0.0, wall_mass=None,
           box=None, step=0.05):
    """Lowest level (eV) and mean x (nm); box=None means hard walls."""
    reach = width / 2 if box is None else box
    count = int(round(2 * reach / step))
    x = -reach + step * np.arange(1, count)
    links = -reach + step * (np.arange(count) + 0.5)
    outer = mass if wall_mass is None else wall_mass
    link_mass = np.where(np.abs(links) > width / 2, outer, mass)
    hop = HB2 / (2 * link_mass * step**2)
    outside = np.abs(x) - width / 2
    barrier = np.where(outside > 1e-6, wall, 0.0)
    barrier = np.where(np.abs(outside) <= 1e-6, wall / 2, barrier)
    diagonal = hop[:-1] + hop[1:] + barrier + slope * x
    val, vec = eigh_tridiagonal(diagonal, -hop[1:-1], select='i',
                                select_range=(0, 0))
    return val[0], np.sum(x * vec[:, 0]**2)


def formula_shift(width, mass, slope):
    return -C * mass * slope**2 * width**4 / HB2


for width, mass, slope in [(10, 0.07, 0.005), (5, 0.07, 0.02),
                           (10, 0.14, 0.002), (15, 0.07, 0.001)]:
    found = (ground(width, mass, slope)[0] - ground(width, mass, 0.0)[0])
    assert abs(found / formula_shift(width, mass, slope) - 1) < 5e-3

# --- Worked example: round values, regime of a GaAs/AlGaAs well ---
L, m, field = 10.0, 0.07, 50.0          # nm, m_e, kV/cm
V0, m_wall = 0.25, 0.09                # barrier: eV, m_e
gap, eps = 1.4, 13.0                   # band gap eV, permittivity
m_hole, T = 0.4, 300.0                 # m_e, K
layer, sheet = 0.28, 1e10              # nm, carriers per cm^2
breakdown = 400.0                      # kV/cm
slope = field * 1e-4                   # eV/nm
unit = HB2 / (m * L**2)
f = slope * L / unit
E1 = np.pi**2 / 2 * unit
spacing = 3 * E1
mixing = 16 / (9 * np.pi**2) * slope * L / spacing
shift = formula_shift(L, m, slope)
full = airy_shift(f) * unit
move = -2 * C * m * slope * L**4 / HB2
move_fd = ground(L, m, slope)[1]
assert abs(move_fd / move - 1) < 0.01
ladder = []
for kv in (50.0, 100.0, 200.0):
    s = kv * 1e-4
    exact_wall = airy_shift(s * L / unit) * unit
    grid = ground(L, m, s)[0] - ground(L, m, 0.0)[0]
    assert abs(grid / exact_wall - 1) < 1e-3  # same, lowest, root
    ladder.append((kv, formula_shift(L, m, s), exact_wall))


# --- Finite barriers ---
def finite_level(wall):
    def match(energy):
        k = np.sqrt(2 * m * energy / HB2)
        kappa = np.sqrt(2 * m_wall * (wall - energy) / HB2)
        return (k / m * np.sin(k * L / 2)
                - kappa / m_wall * np.cos(k * L / 2))
    return brentq(match, 1e-6, E1)


def finite_shift(wall, box=20.0, step=0.05):
    return (ground(L, m, slope, wall, m_wall, box, step)[0]
            - ground(L, m, 0.0, wall, m_wall, box, step)[0])


def spread(wall):
    """Depth (nm) by which each wall is in effect moved outwards."""
    kappa = np.sqrt(2 * m_wall * (wall - finite_level(wall)) / HB2)
    return m_wall / (m * kappa)


E1_soft = finite_level(V0)
assert abs(ground(L, m, 0.0, V0, m_wall, 20.0)[0] / E1_soft - 1) < 1e-3
soft = finite_shift(V0)
assert abs(finite_shift(V0, box=15.0) / soft - 1) < 2e-3
series = [abs(finite_shift(v)) for v in (0.25, 1.0, 4.0, 16.0)]
assert all(a > b for a, b in zip(series, series[1:]))
assert series[-1] > abs(full)
# For high walls the fourth power of the widened well must hold; what
# remains is of higher order in depth/width or in F, plus the grid error.
wide = (1 + 2 * spread(16.0) / L)**4
assert abs(series[-1] / abs(full) / wide - 1) < 0.02

# --- Tunnelling through the tilted barrier (semiclassical estimate) ---
E_tilt = ground(L, m, slope, V0, m_wall, 20.0)[0]
top = V0 - slope * L / 2 - E_tilt
exponent = 2 * quad(lambda d: np.sqrt(
    2 * m_wall * max(top - slope * d, 0.0) / HB2), 0, top / slope)[0]
closed = 4 / 3 * np.sqrt(2 * m_wall / HB2) * top**1.5 / slope
assert abs(exponent / closed - 1) < 1e-5
speed = np.sqrt(2 * E1_soft * const.e / (m * const.m_e))
attempt = speed / (2 * L * 1e-9)
lifetime = np.exp(exponent) / attempt


# --- Other neglected effects ---
def bent(energy):
    """Level when E(1+E/gap) replaces E in the dispersion."""
    return gap / 2 * (np.sqrt(1 + 4 * energy / gap) - 1)


bend_factor = spacing / (bent(4 * E1) - bent(E1))
kT = const.k * T / const.e
upper = np.exp(-spacing / kT)
layer_E = E1 * ((L / (L + layer))**2 - 1)
layer_S = (1 + layer / L)**4 - 1
stray = const.e * sheet * 1e4 / (const.epsilon_0 * eps) * 1e-5
unit_h = HB2 / (m_hole * L**2)
hole_formula = formula_shift(L, m_hole, slope)
hole_full = airy_shift(slope * L / unit_h) * unit_h
hole_grid = ground(L, m_hole, slope)[0] - ground(L, m_hole, 0.0)[0]
assert abs(hole_grid / hole_full - 1) < 1e-3
reduced = m * m_hole / (m + m_hole)
rydberg = const.value('Rydberg constant times hc in eV')
pair = rydberg * reduced / eps**2

print(f"C = (15-pi^2)/(24 pi^4): {C:.7f}")
print(f"C from sum over states: {state_sum:.7f}")
print(f"share of n=2 in the sum: {100*share2:.2f} %")
print(f"coefficient of f^4 (scaled): {quartic:.3e}")
print(f"mass: {m:.2f} m_e")
print(f"well width L: {L:.1f} nm")
print(f"field F: {field:.0f} kV/cm")
print(f"potential drop eFL: {1e3*slope*L:.1f} meV")
print(f"energy unit hbar^2/(mL^2): {1e3*unit:.3f} meV")
print(f"scaled field f: {f:.3f}")
print(f"ground level, no field: {1e3*E1:.2f} meV")
print(f"spacing to second level: {1e3*spacing:.1f} meV")
print(f"mixing amplitude of n=2: {mixing:.4f}")
print(f"shift, formula: {1e3*shift:.4f} meV")
print(f"shift, formula: {shift*const.e/const.h*1e-9:.1f} GHz")
print(f"shift, full hard-wall: {1e3*full:.4f} meV")
print(f"mean x, formula: {move:.4f} nm")
print(f"mean x, diagonalization: {move_fd:.4f} nm")
for kv, a, b in ladder:
    print(f"F={kv:.0f} kV/cm: formula {1e3*a:.3f}, full {1e3*b:.3f} meV")
print(f"barrier height: {1e3*V0:.0f} meV")
print(f"barrier mass: {m_wall:.2f} m_e")
print(f"finite-barrier level: {1e3*E1_soft:.2f} meV")
print(f"finite-barrier shift: {1e3*soft:.3f} meV")
print(f"finite/hard-wall shift ratio: {soft/full:.2f}")
print(f"spread into each barrier: {spread(V0):.2f} nm")
print(f"(widened L / L)^4: {(1+2*spread(V0)/L)**4:.2f}")
print(f"16 eV walls, shift ratio: {series[-1]/abs(full):.3f}")
print(f"16 eV walls, (widened L / L)^4: {wide:.3f}")
print(f"tunnelling exponent: {exponent:.1f}")
print(f"tunnelling lifetime, rough: {lifetime:.0e} s")
print(f"band gap: {gap:.1f} eV")
print(f"non-parabolic shift factor: {bend_factor:.2f}")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {1e3*kT:.1f} meV")
print(f"hard-wall Boltzmann factor, second level: {upper:.1e}")
print(f"one atomic layer: {layer:.2f} nm")
print(f"hard-wall level change, one layer wider: {1e3*layer_E:.2f} meV")
print(f"hard-wall shift change, one layer wider: {100*layer_S:.1f} %")
print(f"stray carriers: {sheet:.0e} per cm^2")
print(f"relative permittivity: {eps:.0f}")
print(f"field of stray carriers: {stray:.2f} kV/cm")
print(f"breakdown field, rough: {breakdown:.0f} kV/cm")
print(f"F / breakdown field: {field/breakdown:.3f}")
print(f"hole mass: {m_hole:.1f} m_e")
print(f"hole scaled field f: {slope*L/unit_h:.1f}")
print(f"hole shift, formula: {1e3*hole_formula:.2f} meV")
print(f"hole shift, full hard-wall: {1e3*hole_full:.2f} meV")
print(f"bulk electron-hole binding: {1e3*pair:.1f} meV")
print("all good")
```

Printed output:

```
C = (15-pi^2)/(24 pi^4): 0.0021945
C from sum over states: 0.0021945
share of n=2 in the sum: 99.87 %
coefficient of f^4 (scaled): 1.776e-07
mass: 0.07 m_e
well width L: 10.0 nm
field F: 50 kV/cm
potential drop eFL: 50.0 meV
energy unit hbar^2/(mL^2): 10.886 meV
scaled field f: 4.593
ground level, no field: 53.72 meV
spacing to second level: 161.2 meV
mixing amplitude of n=2: 0.0559
shift, formula: -0.5040 meV
shift, formula: -121.9 GHz
shift, full hard-wall: -0.5031 meV
mean x, formula: -0.2016 nm
mean x, diagonalization: -0.2009 nm
F=50 kV/cm: formula -0.504, full -0.503 meV
F=100 kV/cm: formula -2.016, full -2.002 meV
F=200 kV/cm: formula -8.064, full -7.857 meV
barrier height: 250 meV
barrier mass: 0.09 m_e
finite-barrier level: 30.01 meV
finite-barrier shift: -1.716 meV
finite/hard-wall shift ratio: 3.41
spread into each barrier: 1.78 nm
(widened L / L)^4: 3.39
16 eV walls, shift ratio: 1.176
16 eV walls, (widened L / L)^4: 1.178
tunnelling exponent: 35.8
tunnelling lifetime, rough: 2e+02 s
band gap: 1.4 eV
non-parabolic shift factor: 1.17
temperature: 300 K
thermal energy kT: 25.9 meV
hard-wall Boltzmann factor, second level: 2.0e-03
one atomic layer: 0.28 nm
hard-wall level change, one layer wider: -2.89 meV
hard-wall shift change, one layer wider: 11.7 %
stray carriers: 1e+10 per cm^2
relative permittivity: 13
field of stray carriers: 1.39 kV/cm
breakdown field, rough: 400 kV/cm
F / breakdown field: 0.125
hole mass: 0.4 m_e
hole scaled field f: 26.2
hole shift, formula: -2.88 meV
hole shift, full hard-wall: -2.74 meV
bulk electron-hole binding: 4.8 meV
all good
```
